# Wilson ratio of an SU(N) Kondo impurity from the floating resonance

## Result and conditions

An impurity with \(N\ge 2\) equivalent flavours, screened into a Fermi-liquid singlet by a wide flat band, has the Wilson ratio

\[
R\equiv\frac{\chi_{\rm imp}/\chi_{\rm bulk}}{C_{\rm imp}/C_{\rm bulk}}=\frac{N}{N-1},
\]

provided that its charge is frozen. Here \(\chi\) is the spin susceptibility and \(C\) the specific heat linear in temperature. "Bulk" means the band without the impurity, and "imp" means the change made by the impurity. For ordinary spin, \(N=2\) and \(R=2\).

If the charge can still respond, let \(c\) be its response divided by that of noninteracting quasiparticles with the same density of states. Then

\[
R=\frac{N-c}{N-1}. \tag{1}
\]

The derivation holds to leading order in temperature and field, both small compared with the Kondo scale \(k_BT_K\), and to first order in the inverse size of the system. The field acts on a conserved flavour quantum number, with the same moment for impurity and band electrons.

## Phase shifts and counting of states

Take one scattering channel of length \(L\) for each flavour \(\sigma\). Measure the energy \(\varepsilon\) from the original Fermi level and linearize the dispersion, \(\varepsilon=\hbar v(k-k_F)\). The boundary condition with an impurity is \(kL+\delta_\sigma=\pi n\), up to a constant. A phase shift therefore changes \(k\) by \(-\delta_\sigma/L\). The level spacing is \(\pi\hbar v/L=1/\rho\), where \(\rho\) is the bulk density of states per flavour, so each level moves by

\[
\Delta\varepsilon=-\frac{\hbar v\,\delta_\sigma}{L}=-\frac{\delta_\sigma}{\pi\rho}.
\]

A positive phase shift lowers the levels. The number of levels below \(\varepsilon\) is then

\[
\mathcal N_\sigma(\varepsilon)=\text{const}+\rho\varepsilon+\frac{\delta_\sigma(\varepsilon)}{\pi}. \tag{2}
\]

The last term has two uses. Its value at the Fermi level is the charge displaced by the impurity in flavour \(\sigma\), which is Friedel's rule. Its energy derivative is the impurity contribution to the density of states.

At low energy the impurity has no free spin left, and the phase shift can be expanded in the energy of the scattered quasiparticle and in the numbers of other quasiparticles:

\[
\delta_\sigma(\varepsilon)=\delta_0+\alpha\varepsilon-\phi\sum_{\sigma'\ne\sigma}\delta n_{\sigma'}. \tag{3}
\]

Here \(\delta n_{\sigma'}\) is the excess number relative to the ground state. The minus sign makes \(\phi>0\) a repulsion, because it raises the levels. The term \(\sigma'=\sigma\) is absent since two quasiparticles of one flavour cannot meet at a point; interactions containing derivatives are of higher order in energy. A contact interaction acts on a flavour-antisymmetric pair, and SU(N) gives all such pairs the same strength. One constant \(\phi\) therefore suffices.

The sizes matter for the bookkeeping. The slope \(\alpha\) is an inverse energy of order \(1/k_BT_K\). A number \(\delta n\) produced by a shift of the Fermi level grows as \(\rho\propto L\), while \(\phi\) falls as \(1/L\). Their product \(\phi\rho\) is finite and of the same dimension as \(\alpha\).

## Specific heat

A flat density of states has as many thermally created particles as holes. At fixed chemical potential \(\delta n_\sigma=0\) to leading order, and \(\phi\) drops out of (3). The total density of states per flavour at the Fermi level is, from (2), \(\rho+\alpha/\pi\). The quasiparticle entropy has the free-fermion form, so

\[
C=\frac{\pi^2}{3}k_B^2T\,N\left(\rho+\frac{\alpha}{\pi}\right),
\qquad
\frac{C_{\rm imp}}{C_{\rm bulk}}=\frac{\alpha}{\pi\rho}. \tag{4}
\]

## The floating condition

Raise the chemical potential of every flavour by \(\delta\mu\). Each flavour gains \(\delta n=\rho\,\delta\mu\); the impurity correction to this number is smaller by \(1/L\). At the new Fermi level, (3) gives

\[
\delta_\sigma(\delta\mu)-\delta_0=\left[\alpha-(N-1)\phi\rho\right]\delta\mu. \tag{5}
\]

The first term is the change expected if the resonance stayed at a fixed energy while the Fermi level moved through it. The second is the displacement of the resonance by the added electrons.

If the impurity charge is frozen, the displaced charge \(\sum_\sigma\delta_\sigma/\pi\) cannot change. All \(N\) phase shifts are equal, so each is unchanged. The bracket in (5) must vanish:

\[
\alpha=(N-1)\phi\rho. \tag{6}
\]

This is Nozières' requirement. The Kondo resonance is built by electrons near the Fermi level and, with distant band edges, has no other energy to which it could be tied. Equation (6) does not contain \(\delta_0\). It requires a vanishing charge response, not a particular filling.

## Spin susceptibility

Add the field term \(-\sum_\sigma h_\sigma N_\sigma\), where \(N_\sigma\) is the total number of electrons of flavour \(\sigma\) and \(\sum_\sigma h_\sigma=0\). These numbers are conserved, so the eigenstates are unchanged. The field changes which of them are filled: flavour \(\sigma\) is now filled to \(\varepsilon=h_\sigma\), and \(\delta n_\sigma=\rho h_\sigma\). Hence

\[
\delta_\sigma(h_\sigma)-\delta_0
=\alpha h_\sigma-\phi\rho\sum_{\sigma'\ne\sigma}h_{\sigma'}
=(\alpha+\phi\rho)h_\sigma. \tag{7}
\]

The last step uses \(\sum_{\sigma'\ne\sigma}h_{\sigma'}=-h_\sigma\). The interaction opposed the phase change in (5) and assists it here, because the other flavours, taken together, are depleted when flavour \(\sigma\) is favoured.

Let \(h_\sigma=m_\sigma B\), with magnetic moment \(m_\sigma\). By (2), the added magnetization is

\[
M=\sum_\sigma m_\sigma\left[\rho h_\sigma+\frac{\alpha+\phi\rho}{\pi}h_\sigma\right]
=\left[\rho+\frac{\alpha+\phi\rho}{\pi}\right]B\sum_\sigma m_\sigma^2 .
\]

The common factor \(\sum_\sigma m_\sigma^2\) cancels in the susceptibility ratio, whatever the traceless pattern of moments:

\[
\frac{\chi_{\rm imp}}{\chi_{\rm bulk}}=\frac{\alpha+\phi\rho}{\pi\rho}. \tag{8}
\]

Dividing (8) by (4), and then using (6), gives

\[
R=1+\frac{\phi\rho}{\alpha}=1+\frac{1}{N-1}=\frac{N}{N-1}. \tag{9}
\]

For two flavours, one partner must supply the whole compensation in (6), and the interaction doubles the spin response. For many flavours the compensation is shared among \(N-1\) partners, and \(R\to1\).

## When the charge is not frozen

The charge response per flavour is the bracket in (5) divided by \(\pi\). Without \(\phi\) it would be \(\alpha/\pi\). Their ratio is

\[
c=1-(N-1)\frac{\phi\rho}{\alpha}.
\]

Solving for \(\phi\rho/\alpha=(1-c)/(N-1)\) and inserting it into \(R=1+\phi\rho/\alpha\) gives (1). Two limits are immediate: \(c=0\) restores (9), and noninteracting electrons have \(\phi=0\), \(c=1\) and \(R=1\). An equivalent form is \(c+(N-1)R=N\).

The result also requires SU(N) symmetry on the scale \(k_BT_K\) and complete screening. A flavour splitting comparable with \(k_BT_K\) invalidates the single \(\alpha\) and \(\phi\). An impurity whose low-energy state is not a Fermi liquid has no expansion (3).

## Check in a finite box

The formulas can be evaluated by filling explicit levels. Set \(\rho=1\), \(a=\alpha/\pi=0.001\), and \(p=\phi/\pi=a/(N-1)\). The sum places the level of unperturbed energy \(\kappa\) at \(\varepsilon=\kappa-\delta_\sigma/\pi\), and evaluates the slope term of (3) as \(\alpha\kappa\) instead of \(\alpha\varepsilon\), which changes the slope only by a relative amount of order \(a\). It also counts the full excess number, including its impurity part. Small corrections therefore remain and can be calculated.

Let \(X\) be the change of the filling in one flavour. With unit spacing, the value of \(\kappa\) at the Fermi level also moves by \(X\). For a common shift \(h\), the level equation gives

\[
(1-a)X=h-(N-1)pX=h-aX,\qquad X=h.
\]

The impurity charge response thus vanishes even at finite \(a\). For a traceless field the other flavours change by \(-X\) in total, so

\[
(1-a)X=h+pX,\qquad \frac{X-h}{h}=\frac{a+p}{1-a-p}.
\]

The heat-capacity ratio is \(1/(1-a)-1=a/(1-a)\). Division gives

\[
R_{\rm box}=\frac{N}{N-1}\,\frac{1-a}{1-aN/(N-1)}
\simeq\frac{N}{N-1}\left(1+\frac{a}{N-1}\right).
\]

For \(N=2\) this predicts \(2.002\), and direct summation gives \(2.0020\). For \(N=3,4,6\) the sums give \(1.5008\), \(1.3338\) and \(1.2002\). The excess over \(N/(N-1)\) is therefore a correction of first order in \(a\), which vanishes for a large box. These sums test (4), (8) and (9) with condition (6) supplied; they do not test (6) itself.

## Extraction from a microscopic calculation

The floating condition can be tested in the SU(N) Anderson model. Its impurity has level energy \(\varepsilon_d\), repulsion \(U\) between each pair of flavours, and hybridization half-width \(\Delta\).

In a wide flat band it is enough to move the local levels. A field \(h_\sigma\) on the whole system changes the impurity level to \(\varepsilon_d-h_\sigma\) and shifts the energy argument of the hybridization function. That function is constant up to corrections of order \(\Delta\) divided by the half-bandwidth, so the second change has almost no effect on the impurity. To the same accuracy the displaced charge equals the impurity occupation, because the displaced band charge is proportional to the energy derivative of the hybridization function.

Describe the quasiparticles by a renormalized level \(\tilde\varepsilon_\sigma\) and half-width \(\tilde\Delta\). Their phase shift obeys \(\cot\delta_\sigma(\omega)=(\tilde\varepsilon_\sigma-\omega)/\tilde\Delta\). Differentiating at \(\omega=0\) gives

\[
\alpha=\frac{\sin^2\delta_0}{\tilde\Delta},\qquad
\tilde\rho=\frac{\alpha}{\pi}=\frac{\sin^2\delta_0}{\pi\tilde\Delta}. \tag{10}
\]

Now raise the bare level of flavour 0 by \(x\), with the other levels fixed. Define

\[
A=\tilde\Delta\frac{d}{dx}\frac{\tilde\varepsilon_0}{\tilde\Delta_0},\qquad
B'=\tilde\Delta\frac{d}{dx}\frac{\tilde\varepsilon_1}{\tilde\Delta_1}.
\]

Widths inside the derivatives may change with \(x\); the prefactor is their value at \(x=0\). Since \(d\cot\delta=-d\delta/\sin^2\delta\), the phase shifts respond as \(d\delta_0/dx=-\alpha A\) and \(d\delta_1/dx=-\alpha B'\). For general level shifts \(x_\sigma\), linear superposition gives

\[
-\frac{d\delta_\sigma}{\alpha}=A x_\sigma+B'\sum_{\sigma'\ne\sigma}x_{\sigma'} .
\]

A traceless shift yields \((A-B')x_\sigma\), and a common shift yields \([A+(N-1)B']x\). Therefore

\[
R=A-B',\qquad c=A+(N-1)B'. \tag{11}
\]

Adding these with the weights in \(c+(N-1)R\) gives \(NA\). Equation (1) is thus equivalent to \(A=1\), which supplies a diagnostic for an implementation. Floating is the separate statement \(B'=-A/(N-1)\).

In a numerical renormalization group calculation the band is a chain. Let \(g(\omega)\) be the Green function of its first site without the impurity. The lowest particle energy \(E_p\) and hole energy \(E_h\) are matched to a free level with coupling \(\tilde V\):

\[
\omega-\tilde\varepsilon=\tilde V^2g(\omega),\qquad \omega=E_p,\,-E_h .
\]

Subtracting the two equations gives

\[
\frac1{\tilde V^2}=\frac{g(E_p)-g(-E_h)}{E_p+E_h},\qquad
\frac{\tilde\varepsilon}{\tilde V^2}=\frac{E_p}{\tilde V^2}-g(E_p).
\]

Because \(\tilde\Delta\propto\tilde V^2\), the proportionality constant cancels in (11). The first formula divides a small difference by a small energy, so numerical errors grow on long chains. As a compromise, it is evaluated here while the level energies are a few per cent of \(\tilde\Delta\). The second quantity can be taken from a longer chain.

The residual interaction follows separately. Let \(W\) be the energy of two added particles of different flavour minus their single-particle energies. If \(w_0,w_1\) are their weights on the renormalized level, first-order perturbation theory gives \(W=\tilde U w_0w_1\). Filling another flavour to \(h\) adds \(\tilde\rho h\) to that level, raises \(\tilde\varepsilon\) by \(\tilde U\tilde\rho h\), and changes the phase shift by \(-\alpha\tilde U\tilde\rho h\). Comparison with (3) gives

\[
u\equiv\tilde U\tilde\rho=\frac{\phi\rho}{\alpha}=R-1. \tag{12}
\]

## Microscopic results

All three calculations use \(\varepsilon_d=-U/2\). The half-bandwidths are \(80\Delta\), \(60\Delta\) and \(50\Delta\), in the order of the rows.

| \(N\), \(U/\Delta\) | \(c\) | \(R\) from (11) | \((N-c)/(N-1)\) | \(u\) |
|---|---:|---:|---:|---:|
| 2, 8 | 0.014 | 2.02 | 1.99 | 1.01 |
| 3, 12 | 0.007 | 1.52 | 1.50 | 0.51 |
| 3, 1 | 0.57 | 1.22 | 1.22 | 0.22 |

The first two rows show the floating resonance: the charge response has nearly vanished without (6) being imposed. In the third row the weak repulsion leaves more than half of the free charge response. The resonance does not float, and \(R\) is far from \(3/2\), but (1) still describes it. The independently extracted \(u\) agrees with \(R-1\) to about 0.01 in each case.

In the second row the displaced charge is 1.033 electrons, not one. Its ratio is nevertheless close to \(3/2\), as expected from a condition on the charge response.

For \(N=2\) the direct value 2.022 exceeds the upper limit 2 that (1) sets for \(c\ge0\). The diagnostic shows the size of the extraction error:

\[
A=\frac{c+(N-1)R}{N}=\frac{0.014+2.022}{2}=1.018.
\]

The error is thus about 2%. Changing the logarithmic discretization parameter from 3 to 4, with a correspondingly shorter chain, moves \(R\) by 0.010. Most of the excess comes from the energy at which \(\tilde V^2\) is fitted: moving the fit two sites further along the chain, from a level energy of about 3% of \(\tilde\Delta\) to about 1%, lowers \(A\) by about 0.012, \(R\) by about 0.02 and \(\tilde\Delta\) by about 1%. A further part is not numerical. For a half-bandwidth \(D\), moving only the local level gives \(A-1\approx(2\Delta/\pi D)(1-\tilde\Delta/\Delta)\), about 0.006 at \(D=80\Delta\).

A further comparison uses the known series of the symmetric two-flavour model, quoted here without derivation. With \(z=U/(\pi\Delta)\), the spin and charge responses relative to \(U=0\) are \(\sum_nC_nz^n\) and \(\sum_nC_n(-z)^n\), and the heat-capacity enhancement is half their sum. The coefficients are \(C_0=C_1=1\) and \(C_n=(2n-1)C_{n-1}-(\pi^2/4)C_{n-2}\). The series gives \(R=1.986\), \(c=0.0137\) and \(\tilde\Delta/\Delta=0.1326\). The chain calculation gives 2.022, 0.014 and 0.1334. The series assumes an infinitely wide band, whereas the chain has a half-bandwidth of \(80\Delta\), so the differences are not purely numerical errors.

## Worked example: a quantum dot

Consider one spin-degenerate orbital with \(U=2.0\) meV, \(\Delta=0.25\) meV and \(\varepsilon_d=-1.0\) meV. The half-bandwidth is 20 meV. Two leads in equilibrium act as one channel, because the orbital couples to one linear combination of their states.

The calculated renormalized half-width is \(\tilde\Delta=0.0333\) meV, uncertain by about 1% through the choice of the fit energy; \(\tilde\rho\) and \(T_K\) below carry the same uncertainty. The mean occupation is one, hence \(\delta_0=\pi/2\), and (10) gives

\[
\tilde\rho=\frac{1}{\pi(0.0333\ {\rm meV})}\simeq9.55\ {\rm meV}^{-1}
\]

per spin, evaluated with the unrounded width. For spin 1/2, \(m_\sigma=\pm g\mu_B/2\), so

\[
\chi_{\rm imp}=2\left(\frac{g\mu_B}{2}\right)^2R\tilde\rho .
\]

With \(R=2\) and \(\delta_0=\pi/2\) this is \((g\mu_B)^2/(\pi\tilde\Delta)\). Defining \(T_K\) by \(\chi_{\rm imp}=(g\mu_B)^2/(4k_BT_K)\) gives

\[
k_BT_K=\frac{\pi\tilde\Delta}{4}=0.0262\ {\rm meV},\qquad T_K=0.304\ {\rm K}.
\]

At 30 mK, \(T/T_K=0.099\) and \(k_BT=0.0026\) meV. The linear low-temperature law for the impurity heat capacity gives

\[
C_{\rm imp}=\frac{2\pi^2}{3}k_B\,\tilde\rho\,k_BT
=6.58\times9.55\times0.0026\,k_B\simeq0.16\,k_B .
\]

In a field of 10 mT (100 G), with \(|g|=0.4\), half the Zeeman energy is \(h=1.16\times10^{-4}\) meV. The spin imbalance is

\[
|n_\uparrow-n_\downarrow|=2R\tilde\rho h
=2\times2.02\times9.55\times1.16\times10^{-4}
\simeq4.5\times10^{-3}.
\]

To form the Wilson ratio from such quantities, use \(\chi_{\rm bulk}=(g\mu_B)^2\rho/2\) and \(C_{\rm bulk}=(2\pi^2/3)k_B^2T\rho\). The bulk density cancels:

\[
R=\frac{4\pi^2k_B^2T}{3(g\mu_B)^2}\,\frac{\chi_{\rm imp}}{C_{\rm imp}} .
\]

The charging energy, width, temperature and \(g\) factor are rough values for a gate-defined GaAs dot. The 20 meV half-bandwidth is larger than a rough GaAs Fermi energy of 10 meV. Using 10 meV, with \(U\) and \(\Delta\) fixed and a slightly shorter chain, changes the extracted \(R\) by \(-0.013\) and \(T_K\) by \(-2.1\%\). These shifts mix the bandwidth with a change of the fit energy, which falls from about 3% to about 1.4% of \(\tilde\Delta\). At equal fit energy the narrower band instead raises \(R\) from (11), by about 0.01, through the finite-band excess of \(A\), and lowers \(T_K\) by a little over 1%. The charge response \(c\), and with it the ratio given by (1), hardly changes. Residual charge motion lowers the ideal ratio by 0.014. Thermal corrections have the scale \((T/T_K)^2\simeq0.01\), but their coefficients are large. In the Kondo model at this temperature, the heat capacity lies roughly 20–25% below the linear law, and the spin susceptibility about 5% below its zero-temperature value. The heat capacity \(0.16\,k_B\) and, to a lesser degree, the spin imbalance are therefore overestimates, and a Wilson ratio formed from data at 30 mK would lie clearly above 2. Measuring the limiting ratio to about 3% requires a temperature of \(0.03\,T_K\) or less, here about 9 mK. The single-orbital assumption is less secure: for an orbital spacing of 0.5 meV, \(k_BT_K\) is 5% of the spacing, but \(\Delta\) is half of it and \(U\) exceeds it. Other orbitals can therefore change \(T_K\) by an amount not estimated here. The low-temperature limit of the ratio remains near 2 if the low-energy state is still a fully screened spin doublet with frozen charge.

The numerical output below gives more digits than the accuracy of the model supports; they serve only to follow the arithmetic.

## Table of computed values

```
BOX LEVELS (impurity/bulk ratios, alpha/(pi rho) = 0.001)
N=2: heat 0.001001, spin 0.002004, charge 0.0e+00, R 2.0020, N/(N-1) 2.0000
N=3: heat 0.001001, spin 0.001502, charge 4.5e-14, R 1.5008, N/(N-1) 1.5000
N=4: heat 0.001001, spin 0.001335, charge 0.0e+00, R 1.3338, N/(N-1) 1.3333
N=6: heat 0.001001, spin 0.001201, charge 0.0e+00, R 1.2002, N/(N-1) 1.2000
NRG, ANDERSON MODEL (R spin response, c charge response,
 u = residual interaction x quasiparticle density)
N=2 dot, U/width=8: R 2.022, c 0.014, (N-c)/(N-1) 1.986
   u 1.009, R-1 1.022, impurity charge 1.000 electrons, new/bare width 0.1334
N=3, U/width=12: R 1.515, c 0.007, (N-c)/(N-1) 1.496
   u 0.514, R-1 0.515, impurity charge 1.033 electrons, new/bare width 0.1432
N=3, U/width=1: R 1.218, c 0.569, (N-c)/(N-1) 1.216
   u 0.216, R-1 0.218, impurity charge 1.226 electrons, new/bare width 0.9390
N=2 exact series: R 1.9863, c 0.0137, new/bare width 0.1326
N=2 discretization 3 -> 4: R shifts by +0.0100, width by +0.69 %
WORKED EXAMPLE: GaAs-LIKE DOT (rough inputs)
charging energy 2.0 meV, hybridization half-width 0.25 meV
level -1.0 meV, half-bandwidth 20.0 meV
temperature 30 mK, field 10 mT, |g| 0.4, orbital spacing 0.5 meV
renormalized half-width 0.0333 meV
quasiparticle density 9.55 per meV and spin
k_B T_K = pi*width/4 = 0.0262 meV, T_K = 0.304 K
impurity heat capacity 0.1624 k_B
half Zeeman energy 1.158e-04 meV
n_up - n_down 4.469e-03
NEGLECTED EFFECTS
charge response lowers R from 2 by 0.0137
T/T_K 0.099, squared 0.0097
half-bandwidth 10.0 meV: R shifts by -0.0126, T_K by -2.1 %
k_B T_K / orbital spacing 0.052
```
